**Two-photon absorption of a Gaussian beam in a thin sample**

The power transmission is T = ln(1+q)/q with q = βI₀L, where β is the two-photon absorption coefficient, I₀ the on-axis intensity inside the front face and L the sample length. At q = 1 this gives T = ln 2 ≈ 0.693, while the on-axis transmission is 0.5. The program integrates the local absorption equation at many radii, sums the powers by quadrature, and asserts agreement with the formula for q = 0.1, 1 and 10. It also asserts the small-q expansion, the exit half-maximum radius and the energy transmission of a Gaussian pulse, which is 0.765 at q = 1. For a 0.5 mm silicon wafer and a 200 fs pulse at 1550 nm, field propagation shows that diffraction and self-focusing change T by less than 0.001. Free-carrier absorption, dispersion and the Kerr effect together lower the power ratio at the pulse centre to 0.666 and the energy transmission to 0.754. The material parameters are rough typical values, and a 30% change in β moves T to 0.758 or 0.641. Published values of β spread more widely than this.

## Numerical check

```python
# Result under test: a Gaussian beam I0*exp(-2 r^2/w^2) crossing a thin sample
# with two-photon absorption dI/dz = -beta*I^2 has power transmission
# T = ln(1+q)/q, where q = beta*I0*L.
# I0: on-axis intensity inside the front face; w: 1/e^2 intensity radius;
# beta: two-photon absorption coefficient; L: sample length.
# Internal units: cm, s, W, J. The example is a silicon wafer at 1550 nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.optimize import brentq

# Chosen example and rough typical silicon parameters
wavelength = 1.55e-4          # cm
length = 0.05                # cm
waist = 0.01                 # cm
beta = 0.8e-9                # cm/W
index = 3.48
kerr = 5e-14                 # cm^2/W
carrier_sigma = 1.45e-17     # cm^2
gvd_silicon = 1100e-30 * 10  # s^2/cm
duration = 200e-15           # s, intensity full width at half maximum
doping = 1e15                # cm^-3
heat_capacity = 1.66         # J/(cm^3 K)
gap_ev = 1.12
damage_fluence = 0.2         # J/cm^2, rough order of magnitude
q_example = 1.0
peak_intensity = q_example / (beta * length)
photon_energy = const.h * const.c / (wavelength * 1e-2)
photon_ev = photon_energy / const.e
k_vacuum = 2 * np.pi / wavelength


def power_formula(q):
    return np.log1p(q) / q


def local_output(relative_input, q):
    """Integrate the local absorption equation; intensities relative to I0."""
    start = np.atleast_1d(relative_input).astype(float)
    sol = solve_ivp(lambda z, y: -q * y**2, (0, 1), start,
                    method="DOP853", rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[:, -1]


# Radial quadrature of the powers, with no use of the solved local law
nodes, weights = np.polynomial.legendre.leggauss(80)
radii = 2 * waist * (nodes + 1)
area_weights = 2 * waist * weights * 2 * np.pi * radii
profile = np.exp(-2 * radii**2 / waist**2)


def numerical_transmission(q):
    return (area_weights @ local_output(profile, q)) / (area_weights @ profile)


q_tests = [0.1, 1.0, 10.0]
numerical = [numerical_transmission(q) for q in q_tests]
for q, value in zip(q_tests, numerical):
    assert abs(value - power_formula(q)) < 1e-8
    assert abs(local_output(1.0, q)[0] - 1 / (1 + q)) < 1e-8
q_small = 0.02
assert abs(numerical_transmission(q_small)
           - (1 - q_small / 2 + q_small**2 / 3)) < 3e-6

power_in = np.pi * waist**2 * peak_intensity / 2
assert abs(peak_intensity * (area_weights @ profile) / power_in - 1) < 1e-10
transmission = power_formula(q_example)
axis_transmission = local_output(1.0, q_example)[0]
naive_q = 1 / transmission - 1

# Half-maximum radius at the exit, found from the integrated equation
exit_radius = brentq(
    lambda r: local_output(np.exp(-2 * r**2 / waist**2), q_example)[0]
    - axis_transmission / 2, 0.1 * waist, 2 * waist)
entry_half_radius = waist * np.sqrt(np.log(2) / 2)
exit_formula = waist * np.sqrt(np.log(2 + q_example) / 2)
assert abs(exit_radius / exit_formula - 1) < 1e-6


def propagate_beam(diffraction, kerr_index, steps=100, points=128):
    """Field propagation at the pulse peak, in two transverse dimensions."""
    spacing = 8 * waist / points
    x = (np.arange(points) - points // 2) * spacing
    r2 = x[:, None]**2 + x[None, :]**2
    field = np.sqrt(peak_intensity) * np.exp(-r2 / waist**2) + 0j
    initial_power = np.sum(np.abs(field)**2)
    kx = 2 * np.pi * np.fft.fftfreq(points, spacing)
    k2 = kx[:, None]**2 + kx[None, :]**2
    dz = length / steps
    half = np.exp(-1j * k2 * dz / (4 * k_vacuum * index))
    for _ in range(steps):
        if diffraction:
            field = np.fft.ifft2(half * np.fft.fft2(field))
        intensity = np.abs(field)**2
        middle = intensity * (1 - beta * intensity * dz / 2)
        field = field * np.exp((1j * k_vacuum * kerr_index - beta / 2)
                               * middle * dz)
        if diffraction:
            field = np.fft.ifft2(half * np.fft.fft2(field))
    centre = field[points // 2, points // 2]
    return (np.sum(np.abs(field)**2) / initial_power,
            abs(centre)**2 / peak_intensity, np.angle(centre))


beam_plain = propagate_beam(False, kerr)
beam_diffraction = propagate_beam(True, 0.0)
beam_full = propagate_beam(True, kerr)
kerr_phase = k_vacuum * kerr / beta * np.log1p(q_example)
assert abs(beam_plain[0] - transmission) < 1e-4
assert abs(beam_plain[2] - kerr_phase) < 1e-3
assert abs(beam_diffraction[0] - transmission) < 2e-3
assert abs(beam_full[0] - transmission) < 0.02


def propagate_pulse(sigma, gvd, steps=200, points=512):
    """Time-resolved propagation at many radii; no sideways power flow."""
    gauss_x, gauss_w = np.polynomial.legendre.leggauss(24)
    u, wu = (gauss_x + 1) / 2, gauss_w / 2   # u = exp(-2 r^2/w^2)
    dt = 4e-15
    t = (np.arange(points) - points // 2) * dt
    pulse = np.exp(-4 * np.log(2) * t**2 / duration**2)
    field = np.sqrt(peak_intensity * u[:, None] * pulse) + 0j
    omega = 2 * np.pi * np.fft.fftfreq(points, dt)
    dz = length / steps
    half = np.exp(1j * gvd * omega**2 * dz / 4)
    for _ in range(steps):
        field = np.fft.ifft(half * np.fft.fft(field, axis=1), axis=1)
        intensity = np.abs(field)**2
        middle = intensity * (1 - beta * intensity * dz / 2)
        carriers = cumulative_trapezoid(
            beta * middle**2 / (2 * photon_energy), dx=dt, axis=1, initial=0)
        field = field * np.exp((1j * k_vacuum * kerr - beta / 2) * middle * dz
                               - sigma * carriers * dz / 2)
        field = np.fft.ifft(half * np.fft.fft(field, axis=1), axis=1)
    relative = np.abs(field)**2 / (peak_intensity * u[:, None])
    return (wu @ relative[:, points // 2],
            (wu @ relative.sum(axis=1)) / pulse.sum())


pulse_plain = propagate_pulse(0.0, 0.0)
pulse_carriers = propagate_pulse(carrier_sigma, 0.0)
pulse_dispersion = propagate_pulse(0.0, gvd_silicon)
pulse_both = propagate_pulse(carrier_sigma, gvd_silicon)
energy_transmission = quad(
    lambda s: np.log1p(q_example * np.exp(-s**2)), -8, 8)[0] \
    / (q_example * np.sqrt(np.pi))
assert abs(pulse_plain[0] - transmission) < 1e-4
assert abs(pulse_plain[1] - energy_transmission) < 1e-4
assert energy_transmission > transmission
for case in (pulse_carriers, pulse_dispersion, pulse_both):
    assert abs(case[0] - transmission) < 0.05
assert photon_ev < gap_ev < 2 * photon_ev

# Sizes of further effects
time_integral = duration * np.sqrt(np.pi / (4 * np.log(2)))
square_integral = duration * np.sqrt(np.pi / (8 * np.log(2)))
deposited = beta * peak_intensity**2 * square_integral
carrier_density = deposited / (2 * photon_energy)
fluence = peak_intensity * time_integral
reflectance = ((index - 1) / (index + 1))**2
rayleigh = np.pi * waist**2 * index / wavelength


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("wavelength", wavelength * 1e7, "nm")
show("photon energy", photon_ev, "eV")
show("two-photon energy", 2 * photon_ev, "eV")
show("silicon gap, rough", gap_ev, "eV")
show("two-photon coefficient beta, rough", beta * 1e9, "cm/GW")
show("sample length", length * 10, "mm")
show("beam radius w", waist * 1e4, "um")
show("pulse duration FWHM", duration * 1e15, "fs")
show("refractive index", index)
show("Kerr index n2, rough", kerr, "cm2/W")
show("carrier cross-section, rough", carrier_sigma, "cm2")
show("dispersion, rough", gvd_silicon * 1e29, "fs2/mm")
show("q", q_example)
show("on-axis intensity inside", peak_intensity / 1e9, "GW/cm2")
for q, value in zip(q_tests, numerical):
    print(f"q={q:g}: T integrated {value:.6f}, formula "
          f"{power_formula(q):.6f}, on-axis {1 / (1 + q):.6f}")
show("input peak power", power_in / 1e6, "MW")
show("output peak power", power_in * transmission / 1e6, "MW")
show("absorbed peak power", power_in * (1 - transmission) / 1e6, "MW")
show("q wrongly inferred from on-axis law", naive_q)
show("true q / wrongly inferred q", q_example / naive_q)
show("half-maximum radius at entry", entry_half_radius * 1e4, "um")
show("half-maximum radius at exit", exit_radius * 1e4, "um")
show("input pulse energy", power_in * time_integral * 1e6, "uJ")
show("pulse-energy transmission", energy_transmission)
show("T for beta 30% lower", power_formula(0.7 * q_example))
show("T for beta 30% higher", power_formula(1.3 * q_example))
show("Rayleigh length in silicon", rayleigh * 10, "mm")
show("length / Rayleigh length", length / rayleigh, "", 3)
show("on-axis Kerr phase", kerr_phase, "rad")
print(f"T with diffraction only: {beam_diffraction[0]:.5f}")
print(f"T with diffraction and Kerr effect: {beam_full[0]:.5f}")
print(f"on-axis T with diffraction and Kerr effect: {beam_full[1]:.5f}")
print(f"peak T with free carriers: {pulse_carriers[0]:.5f}")
print(f"peak-time T with dispersion and Kerr: {pulse_dispersion[0]:.5f}")
print(f"peak-time T with carrier absorption, dispersion, Kerr: {pulse_both[0]:.5f}")
print(f"energy T with carrier absorption, dispersion, Kerr: {pulse_both[1]:.5f}")
show("entry carrier density after pulse", carrier_density, "cm^-3", 3)
show("doping density assumed", doping, "cm^-3")
show("doping absorption times length", carrier_sigma * doping * length, "", 3)
show("heat capacity, rough", heat_capacity, "J/(cm3 K)")
show("entry heating by one pulse if all energy becomes heat",
     deposited / heat_capacity, "K", 2)
show("on-axis fluence inside", fluence * 1e3, "mJ/cm2", 3)
show("damage fluence, rough", damage_fluence * 1e3, "mJ/cm2")
show("reflectance of one bare face", reflectance, "", 3)
show("outside intensity needed, bare face",
     peak_intensity / (1 - reflectance) / 1e9, "GW/cm2", 3)
show("first-pass outside power ratio, bare faces",
     (1 - reflectance)**2 * transmission, "", 3)
print("checks complete")
```

It prints:

```
wavelength: 1550 nm
photon energy: 0.7999 eV
two-photon energy: 1.6 eV
silicon gap, rough: 1.12 eV
two-photon coefficient beta, rough: 0.8 cm/GW
sample length: 0.5 mm
beam radius w: 100 um
pulse duration FWHM: 200 fs
refractive index: 3.48
Kerr index n2, rough: 5e-14 cm2/W
carrier cross-section, rough: 1.45e-17 cm2
dispersion, rough: 1100 fs2/mm
q: 1
on-axis intensity inside: 25 GW/cm2
q=0.1: T integrated 0.953102, formula 0.953102, on-axis 0.909091
q=1: T integrated 0.693147, formula 0.693147, on-axis 0.500000
q=10: T integrated 0.239790, formula 0.239790, on-axis 0.090909
input peak power: 3.927 MW
output peak power: 2.722 MW
absorbed peak power: 1.205 MW
q wrongly inferred from on-axis law: 0.4427
true q / wrongly inferred q: 2.259
half-maximum radius at entry: 58.87 um
half-maximum radius at exit: 74.12 um
input pulse energy: 0.836 uJ
pulse-energy transmission: 0.7651
T for beta 30% lower: 0.758
T for beta 30% higher: 0.6407
Rayleigh length in silicon: 70.53 mm
length / Rayleigh length: 0.00709
on-axis Kerr phase: 1.756 rad
T with diffraction only: 0.69315
T with diffraction and Kerr effect: 0.69250
on-axis T with diffraction and Kerr effect: 0.50921
peak T with free carriers: 0.68324
peak-time T with dispersion and Kerr: 0.67543
peak-time T with carrier absorption, dispersion, Kerr: 0.66601
energy T with carrier absorption, dispersion, Kerr: 0.75420
entry carrier density after pulse: 2.94e+17 cm^-3
doping density assumed: 1e+15 cm^-3
doping absorption times length: 0.000725
heat capacity, rough: 1.66 J/(cm3 K)
entry heating by one pulse if all energy becomes heat: 0.045 K
on-axis fluence inside: 5.32 mJ/cm2
damage fluence, rough: 200 mJ/cm2
reflectance of one bare face: 0.306
outside intensity needed, bare face: 36 GW/cm2
first-pass outside power ratio, bare faces: 0.333
checks complete
```
